# The binodal temperature of a symmetric hafnia–silica solution: a numerical check

```python
# Result under test: for a symmetric regular solution of HfO2 (fraction x) and
# SiO2 (fraction 1-x) in one disordered phase, with free energy per cation
#   g = linear terms + kT[x ln x + (1-x) ln(1-x)] + W x(1-x),   W > 0,
# the composition x lies on the binodal at
#   T_b(x) = W (1-2x) / (k ln((1-x)/x)),   T_b(1/2) = T_c = W/(2k).
# Energies are in eV per cation, temperatures in K, lengths in nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize
from scipy.special import expit, logit

k = const.k / const.e
W = 0.45               # interaction energy, rough
T_anneal = 1273.0
x_film = 0.30
film_nm = 4.0
anneal_s = 5.0
T_c = W / (2 * k)


def T_binodal(x, strength=W):
    if x == 0.5:
        return strength / (2 * k)
    return strength * (1 - 2 * x) / (k * np.log((1 - x) / x))


def mixing(x, T, strength=W):
    return (k * T * (x * np.log(x) + (1 - x) * np.log(1 - x))
            + strength * x * (1 - x))


def slope(g, x):
    """Derivative by a complex step, free of cancellation."""
    return np.imag(g(x + 1e-30j)) / 1e-30


def hull_gap(g):
    """Widest straight piece of the lower convex hull of g on a grid."""
    xs = np.arange(1, 4000) / 4000
    hull = []
    for p in zip(xs.tolist(), g(xs).tolist()):
        while len(hull) > 1:
            a, b = hull[-2], hull[-1]
            turn = (b[0]-a[0])*(p[1]-a[1]) - (b[1]-a[1])*(p[0]-a[0])
            if turn > 0:
                break
            hull.pop()
        hull.append(p)
    hx = np.array(hull)[:, 0]
    j = np.argmax(np.diff(hx))
    return hx[j], hx[j + 1]


def common_tangent(g):
    """Double tangent of g, started from the convex hull."""
    def mismatch(q):
        a, b = expit(q)
        sa, sb = slope(g, a), slope(g, b)
        return [sa - sb, g(b) - g(a) - sa * (b - a)]
    root = fsolve(mismatch, logit(np.array(hull_gap(g))), xtol=1e-13)
    assert np.max(np.abs(mismatch(root))) < 1e-10
    return expit(root)


# Double tangent of a tilted free energy against the closed formula
for x in (0.01, 0.05, 0.15, 0.30, 0.42):
    T = T_binodal(x)

    def tilted(y, T=T):
        return -0.7 * (1 - y) + 0.4 * y + mixing(y, T)
    edges = np.array(hull_gap(tilted))
    assert np.max(np.abs(edges - [x, 1 - x])) < 1e-3   # grid step 2.5e-4
    assert np.max(np.abs(common_tangent(tilted) - [x, 1 - x])) < 1e-6

# The gap closes at T_c: no straight piece above it, one below it
above = hull_gap(lambda y: mixing(y, 1.01 * T_c))
below = hull_gap(lambda y: mixing(y, 0.99 * T_c))
assert above[1] - above[0] < 3e-4 and below[1] - below[0] > 0.1


def g_anneal(x):
    return mixing(x, T_anneal)


x_lo = brentq(lambda x: T_binodal(x) - T_anneal, 1e-9, 0.4999, xtol=1e-14)
x_spin = (1 - np.sqrt(1 - T_anneal / T_c)) / 2


# Equal-area argument: the area falls with slope and vanishes only at zero
def outer_roots(s):
    def offset(x):
        return slope(g_anneal, x) - s
    return (brentq(offset, 1e-12, x_spin, xtol=1e-15),
            brentq(offset, 1 - x_spin, 1 - 1e-12, xtol=1e-15))


def area(s):
    a, c = outer_roots(s)
    return quad(lambda x: slope(g_anneal, x) - s, a, c,
                epsabs=1e-12, limit=200)[0]


s_max = slope(g_anneal, x_spin)
areas = [area(f * s_max) for f in (-0.9, -0.5, 0.0, 0.5, 0.9)]
assert np.all(np.diff(areas) < 0) and abs(areas[2]) < 1e-9
a_mid, c_mid = outer_roots(0.5 * s_max)
ds = 1e-4
area_rate = (area(0.5 * s_max + ds) - area(0.5 * s_max - ds)) / (2 * ds)
assert abs(area_rate + (c_mid - a_mid)) < 1e-4

# Spinodal: curvature by finite differences vanishes there
for x in (0.1, 0.3, 0.45):
    Ts = 4 * T_c * x * (1 - x)
    h = 1e-3
    curv = (mixing(x+h, Ts) - 2*mixing(x, Ts) + mixing(x-h, Ts)) / h**2
    assert abs(curv) < 1e-3 * 2 * W
xs = np.linspace(0.001, 0.499, 500)
Tb = np.array([T_binodal(x) for x in xs])
assert np.all(np.diff(Tb) > 0) and np.all(Tb > 4 * T_c * xs * (1 - xs))

# Limits near the top and at the dilute end
u = sp.symbols('u')
series = sp.series(u / sp.series(sp.atanh(u), u, 0, 8).removeO(),
                   u, 0, 6).removeO()
assert sp.simplify(series - (1 - u**2/3 - sp.Rational(4, 45)*u**4)) == 0
assert abs(T_binodal(0.45) / T_c - float(series.subs(u, 0.1))) < 1e-6
assert abs(np.exp(-W / (k * T_binodal(1e-4))) / 1e-4 - 1) < 0.01


# Direct minimisation of the two-phase free energy of the film
def split(q):
    return x_film * expit(q[0]), x_film + (1 - x_film) * expit(q[1])


def two_phase(q):
    a, b = split(q)
    return ((b - x_film)*g_anneal(a) + (x_film - a)*g_anneal(b)) / (b - a)


best = minimize(two_phase, [-1.0, 1.0], method='Nelder-Mead',
                options=dict(xatol=1e-9, fatol=1e-16, maxiter=2000))
assert np.max(np.abs(np.array(split(best.x)) - [x_lo, 1 - x_lo])) < 1e-5
rich_fraction = (x_film - x_lo) / (1 - 2 * x_lo)
gain = g_anneal(x_film) - g_anneal(x_lo)
assert abs(g_anneal(x_film) - best.fun - gain) < 1e-10

# Neglected: asymmetry, interaction W + W1(1-2x), stronger on the silica side
W1 = 0.05
asym = common_tangent(lambda x: g_anneal(x) + W1 * x * (1-x) * (1-2*x))
excess = np.polynomial.Polynomial([0, W + W1, -W - 3*W1, 2*W1])
grid = np.linspace(0.001, 0.999, 9981)
T_spin_asym = -grid * (1 - grid) * excess.deriv(2)(grid) / k
top = np.argmax(T_spin_asym)
T_asym, x_asym = T_spin_asym[top], grid[top]


def asym_at(T):
    return hull_gap(lambda x: mixing(x, T) + W1 * x * (1-x) * (1-2*x))


over, under = asym_at(1.01 * T_asym), asym_at(0.99 * T_asym)
assert over[1] - over[0] < 3e-4 and under[0] < x_asym < under[1]


# Neglected: short-range order, quasi-chemical pairs with z neighbours
def pair_slope(x, T, z):
    eta = np.exp(-2 * W / (z * k * T))
    p = x * (1 - x)
    y = 2 * eta * p / (eta + np.sqrt(eta**2 + 4 * (1 - eta) * eta * p))
    return (z / 2 * np.log((x - y) / (1 - x - y))
            - (z - 1) * np.log(x / (1 - x)))


x_many = brentq(lambda x: pair_slope(x, T_anneal, 5000), 1e-5, 0.4)
assert abs(x_many / x_lo - 1) < 2e-3     # many neighbours: mean field
z_near = 6
x_pair = brentq(lambda x: pair_slope(x, T_anneal, z_near), 1e-5, 0.4)
T_pair = brentq(lambda T: pair_slope(0.49, T, z_near), 1000, 2600)

# Neglected: coherency strain, if the glass cannot flow
density_H, density_S = 9.5, 2.2          # g/cm3, rough
molar_H, molar_S = 210.49, 60.08         # g/mol
vol_H = molar_H / density_H / const.N_A * 1e21     # nm3 per cation
vol_S = molar_S / density_S / const.N_A * 1e21
vol = (vol_H + vol_S) / 2
misfit = np.log(vol_S / vol_H) / 3
biaxial_GPa = 120.0
B = biaxial_GPa * 1e9 * misfit**2 * vol * 1e-27 / const.e
coh = common_tangent(lambda x: g_anneal(x) + B * (x - x_film)**2)
assert abs(T_binodal(coh[0], W - B) / T_anneal - 1) < 1e-6
assert abs(coh[0] + coh[1] - 1) < 1e-6
T_coh = (W - B) / (2 * k)


# Neglected: crystals, a trial depth below the unmixed disordered oxides
def solubility(x_crystal, depth):
    def gap(x):
        return g_anneal(x) + (x_crystal - x) * slope(g_anneal, x) + depth
    root = brentq(gap, 1e-10, x_lo, xtol=1e-15)
    trial = np.geomspace(1e-6, 0.45, 20001)
    chord = (-depth - g_anneal(trial)) / (x_crystal - trial)
    assert abs(trial[np.argmax(chord)] / root - 1) < 5e-3
    return root


depth_hafnia, depth_hafnon = 0.20, 0.15  # eV per cation, rough
x_hafnia = solubility(1.0, depth_hafnia)
x_hafnon = solubility(0.5, depth_hafnon)
assert x_hafnon < x_hafnia < x_lo


# Neglected: interface energy, cubic layers with six equal bonds per cation
def interface_excess(T):
    bond = W / 6
    x = np.where(np.arange(40) < 20, 1e-3, 1 - 1e-3)
    for _ in range(3000):
        p = np.pad(x, 1, mode='edge')
        field = bond * (4*(1-2*x) + (1-2*p[:-2]) + (1-2*p[2:]))
        x = expit(-field / (k * T))
    entropy = k * T * (x * np.log(x) + (1 - x) * np.log1p(-x))
    between = x[:-1] * (1 - x[1:]) + x[1:] * (1 - x[:-1])
    ends = x[0] * (1 - x[0]) + x[-1] * (1 - x[-1])
    total = (np.sum(entropy + 4 * bond * x * (1 - x))
             + bond * (np.sum(between) + ends))
    return total - len(x) * mixing(x[0], T), x


cold, _ = interface_excess(300.0)
assert abs(cold / (W / 6) - 1) < 1e-3    # cold limit: one cut bond
wall, profile = interface_excess(T_anneal)
assert abs(profile[0] - x_lo) < 1e-6
spacing = vol ** (1 / 3)
wall_J = wall * const.e / (spacing * 1e-9)**2
thin_nm = spacing * wall / gain
assert 0 < wall < W / 6

# Neglected: kinetics, spread of half the film thickness within the anneal
D_needed = (film_nm / 2 * 1e-7)**2 / (2 * anneal_s)


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("interaction W", f"{W:.2f}", "eV per cation")
show("W converted", f"{W*const.e*const.N_A/1000:.1f}", "kJ/mol")
show("Boltzmann constant", f"{k:.5e}", "eV/K")
show("top of gap T_c", f"{T_c:.0f}", "K")
show("rise of T_c per 0.01 eV in W", f"{0.01/(2*k):.0f}", "K")
for x in (0.01, 0.02, 0.05, 0.10, 0.20, 0.30, 0.40, 0.50):
    show(f"T_b at x={x:.2f} (same at {1-x:.2f})",
         f"{T_binodal(x):.0f}", "K")
show("film composition x", f"{x_film:.2f}")
show("ln((1-x)/x) of film", f"{np.log((1-x_film)/x_film):.4f}")
show("spinodal T of film", f"{4*T_c*x_film*(1-x_film):.0f}", "K")
show("anneal temperature", f"{T_anneal:.0f}", "K")
show("kT at anneal", f"{k*T_anneal:.4f}", "eV")
show("W/kT at anneal", f"{W/(k*T_anneal):.3f}")
show("binodal x at anneal", f"{x_lo:.4f} and {1-x_lo:.4f}")
show("dilute estimate exp(-W/kT)", f"{np.exp(-W/(k*T_anneal)):.4f}")
show("spinodal x at anneal", f"{x_spin:.4f} and {1-x_spin:.4f}")
show("hafnia-rich cation fraction", f"{rich_fraction:.3f}")
show("free energy gained", f"{gain*1000:.1f}", "meV per cation")
show("asymmetry W1", f"{W1:.2f}", "eV")
show("asymmetric binodal x", f"{asym[0]:.4f} and {asym[1]:.4f}")
show("asymmetric top", f"{T_asym:.0f}", "K")
show("asymmetric top at x", f"{x_asym:.3f}")
show("neighbours in pair model", z_near)
show("pair-model binodal x", f"{x_pair:.4f} and {1-x_pair:.4f}")
show("pair-model T_b at x=0.49", f"{T_pair:.0f}", "K")
show("density HfO2, SiO2 glass", f"{density_H}, {density_S}", "g/cm3")
show("volume HfO2, SiO2", f"{vol_H:.4f}, {vol_S:.4f}", "nm3 per cation")
show("linear misfit", f"{misfit:.4f}")
show("biaxial modulus", f"{biaxial_GPa:.0f}", "GPa")
show("strain coefficient B", f"{B:.3f}", "eV per cation")
show("coherent binodal x", f"{coh[0]:.4f} and {coh[1]:.4f}")
show("coherent top", f"{T_coh:.0f}", "K")
show("depth of hafnia crystal", f"{depth_hafnia:.2f}", "eV per cation")
show("glass x beside hafnia crystal", f"{x_hafnia:.5f}")
show("depth of hafnon crystal", f"{depth_hafnon:.2f}", "eV per cation")
show("glass x beside hafnon", f"{x_hafnon:.5f}")
show("cation spacing", f"{spacing:.3f}", "nm")
show("interface energy", f"{wall_J:.3f}", "J/m2")
show("least thickness for layering", f"{thin_nm:.2f}", "nm")
show("film thickness", f"{film_nm:.1f}", "nm")
show("anneal time", f"{anneal_s:.0f}", "s")
show("diffusivity needed", f"{D_needed:.1e}", "cm2/s")
print("finished without a failed check")
```

Printed output:

```
interaction W: 0.45 eV per cation
W converted: 43.4 kJ/mol
Boltzmann constant: 8.61733e-05 eV/K
top of gap T_c: 2611 K
rise of T_c per 0.01 eV in W: 58 K
T_b at x=0.01 (same at 0.99): 1114 K
T_b at x=0.02 (same at 0.98): 1288 K
T_b at x=0.05 (same at 0.95): 1596 K
T_b at x=0.10 (same at 0.90): 1901 K
T_b at x=0.20 (same at 0.80): 2260 K
T_b at x=0.30 (same at 0.70): 2465 K
T_b at x=0.40 (same at 0.60): 2576 K
T_b at x=0.50 (same at 0.50): 2611 K
film composition x: 0.30
ln((1-x)/x) of film: 0.8473
spinodal T of film: 2193 K
anneal temperature: 1273 K
kT at anneal: 0.1097 eV
W/kT at anneal: 4.102
binodal x at anneal: 0.0190 and 0.9810
dilute estimate exp(-W/kT): 0.0165
spinodal x at anneal: 0.1421 and 0.8579
hafnia-rich cation fraction: 0.292
free energy gained: 29.4 meV per cation
asymmetry W1: 0.05 eV
asymmetric binodal x: 0.0116 and 0.9695
asymmetric top: 2680 K
asymmetric top at x: 0.423
neighbours in pair model: 6
pair-model binodal x: 0.0235 and 0.9765
pair-model T_b at x=0.49: 2146 K
density HfO2, SiO2 glass: 9.5, 2.2 g/cm3
volume HfO2, SiO2: 0.0368, 0.0453 nm3 per cation
linear misfit: 0.0697
biaxial modulus: 120 GPa
strain coefficient B: 0.149 eV per cation
coherent binodal x: 0.1009 and 0.8991
coherent top: 1744 K
depth of hafnia crystal: 0.20 eV per cation
glass x beside hafnia crystal: 0.00273
depth of hafnon crystal: 0.15 eV per cation
glass x beside hafnon: 0.00108
cation spacing: 0.345 nm
interface energy: 0.084 J/m2
least thickness for layering: 0.73 nm
film thickness: 4.0 nm
anneal time: 5 s
diffusivity needed: 4.0e-15 cm2/s
finished without a failed check
```
